**Elastic image energy from smeared force dipoles**

The program computes the fixed-cell elastic image energy of a point defect with dipole tensor $P$ as a reciprocal-space sum minus the isolated self-energy integral. Here $s$ is the smearing width, $L$ the cell edge, and $M$ the order of the flattened Gaussian filter, with $M=0$ the plain Gaussian. It asserts agreement with the closed form for an isotropic medium, with a real-space image sum for a skew cell, and with a real-space prediction of the $s^2$ coefficient. It also asserts that a harmonic bcc spring crystal has the same $N^{-3}$ finite-size coefficient within 1 %, and that direct minimization reproduces the stress-release energy. For rough parameters of carbon in a 128-atom iron cell, the image energy is 30.0 meV at fixed cell vectors, and the total shift is −36.6 meV at zero stress. The plain Gaussian approaches its limit only as $s^2$, while the $M=3$ filter is within 0.05 % of it at $s=0.1L$. The last lines of the output size lattice discreteness for this placement of the forces, polarizability, shear softening and an error in $P$. Their simple estimate of the strain halfway to an image is too low, and so is the anharmonicity derived from it. Along the dipole axis the linear elastic strain there is a compression of about 1.8 %, and the same rough factor of ten then suggests an anharmonic effect of the order of 18 %, or 5 meV.

## Program and output

```python
# Elastic image energy of a point defect in a periodic supercell (fixed cell).
# Result under test:
#   E_img = -1/2 [ (1/V) sum_{k!=0} F(ks) Phi(k) - integral d3k/(2pi)^3 F(ks) Phi(k) ]
#   Phi(n) = (P n) . K(n)^-1 . (P n),  K = acoustic (Christoffel) matrix
# P: elastic dipole tensor (eV), s: smearing width (nm), V: cell volume (nm^3).
# F = exp(-t) * sum_{m<=M} t^m/m!, t = (ks)^2; M = 0 is the plain Gaussian.
# Plain Gaussian: error A s^2 in general; larger M removes powers up to s^(2M).
# Cubic stiffness is a tuple (C11, C12, C44) in eV/nm^3.
import math
import numpy as np
from scipy import constants, integrate, optimize
from scipy.special import gammaincc

GPA = 1e9 * 1e-27 / constants.e      # eV/nm^3 per GPa


def inverse_acoustic(n, stiff):
    """Inverse of K(n): components xx, yy, zz, yz, xz, xy."""
    c11, c12, c44 = stiff
    x, y, z = n[..., 0], n[..., 1], n[..., 2]
    x2, y2, z2 = x * x, y * y, z * z
    a = c11 * x2 + c44 * (y2 + z2)
    b = c11 * y2 + c44 * (x2 + z2)
    c = c11 * z2 + c44 * (x2 + y2)
    h = c12 + c44
    d, e, f = h * y * z, h * x * z, h * x * y
    det = a * (b * c - d * d) - f * (f * c - d * e) + e * (f * d - b * e)
    return np.array([b * c - d * d, a * c - e * e, a * b - f * f,
                     e * f - a * d, d * f - b * e, d * e - c * f]) / det


def angular_factor(n, P, stiff):
    v = n @ P
    g = inverse_acoustic(n, stiff)
    x, y, z = v[..., 0], v[..., 1], v[..., 2]
    return (g[0] * x * x + g[1] * y * y + g[2] * z * z
            + 2 * (g[3] * y * z + g[4] * x * z + g[5] * x * y))


def sphere_average(P, stiff, order=48):
    c, w = np.polynomial.legendre.leggauss(order)
    phi = np.pi * (np.arange(2 * order) + 0.5) / order
    r = np.sqrt(1 - c * c)[:, None]
    n = np.stack([r * np.cos(phi), r * np.sin(phi),
                  c[:, None] * np.ones_like(phi)], axis=-1)
    return 0.5 * np.sum(w * angular_factor(n, P, stiff).mean(axis=1))


def integer_grid(top):
    axes = [np.arange(-int(t), int(t) + 1) for t in top]
    return np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)


def prepare(cell, P, stiff, smallest_width):
    """Everything that does not depend on the smearing."""
    recip = 2 * np.pi * np.linalg.inv(cell).T
    kmax = 6.3 / smallest_width
    m = integer_grid(np.ceil(kmax * np.linalg.norm(cell, axis=1) / (2 * np.pi)))
    k = m[np.any(m != 0, axis=1)] @ recip
    return (abs(np.linalg.det(cell)), np.sum(k * k, axis=1),
            angular_factor(k, P, stiff), sphere_average(P, stiff))


def smear_filter(t, M):
    return np.exp(-t) * sum(t**m / math.factorial(m) for m in range(M + 1))


def isolated_radial(s, M):
    return math.gamma(M + 2.5) / math.gamma(M + 1) / (6 * np.pi**2 * s**3)


def energies(data, s, M):
    """Periodic energy and isolated self-energy at width s."""
    volume, k2, phi, mean = data
    periodic = -0.5 * np.sum(smear_filter(k2 * s * s, M) * phi) / volume
    return periodic, -0.5 * mean * isolated_radial(s, M)


def image(data, s, M):
    periodic, isolated = energies(data, s, M)
    return periodic - isolated


def image_energy(cell, P, stiff):
    s = 0.04 * abs(np.linalg.det(cell)) ** (1 / 3)
    return image(prepare(cell, P, stiff, s), s, 3)


# ---- real-space road: static Green tensor and its finite differences ----
CIRCLE = np.pi * np.arange(32) / 32
TILT = np.array([0.3717, 0.5439, 0.7526])
STENCIL = ((-2, -1 / 12), (-1, 16 / 12), (0, -30 / 12), (1, 16 / 12), (2, -1 / 12))


def green(points, component, stiff):
    r = np.linalg.norm(points, axis=1)
    u = points / r[:, None]
    e1 = np.cross(u, TILT)
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(u, e1)
    n = (np.cos(CIRCLE)[None, :, None] * e1[:, None, :]
         + np.sin(CIRCLE)[None, :, None] * e2[:, None, :])
    return inverse_acoustic(n, stiff)[component].mean(axis=1) / (4 * np.pi * r)


def pair_energy(R, P, stiff):
    """P_ij P_kl d_j d_l G_ik(R) by fourth-order finite differences."""
    r = np.linalg.norm(R, axis=1)
    unit = R / r[:, None]
    scale = np.abs(P).max()
    p = P / scale
    h = 0.02

    def second(direction, component):
        return sum(c * green(unit + j * h * direction, component, stiff)
                   for j, c in STENCIL) / h**2

    total = sum(second(p[i], i) for i in range(3))
    for i, j, component in ((1, 2, 3), (0, 2, 4), (0, 1, 5)):
        total = total + 0.5 * (second(p[i] + p[j], component)
                               - second(p[i] - p[j], component))
    return scale**2 * total / r**3


def half_images(cell, rmax):
    """One of each pair R, -R of image vectors within rmax."""
    inverse_rows = np.linalg.norm(np.linalg.inv(cell).T, axis=1)
    m = integer_grid(np.ceil(rmax * inverse_rows))
    R = m[:len(m) // 2] @ cell
    return R[np.linalg.norm(R, axis=1) < rmax]


# ---- isotropic medium: closed form and convergence type ----
iso = (3.0, 1.0, 1.0)
unit_cell = np.eye(3)
data = prepare(unit_cell, np.eye(3), iso, 0.05)
for s in (0.1, 0.05):
    assert abs(image(data, s, 0) - 1 / (2 * iso[0])) < 1e-8
s = 0.1
overlap = integrate.quad(lambda r: 4 * np.pi * r * r * np.exp(-r * r / s**2)
                         / (2 * np.pi * s * s) ** 3, 0, 12 * s)[0]
assert abs(energies(data, s, 0)[1] / (-overlap / (2 * iso[0])) - 1) < 1e-8
for M in (0, 1, 3):
    radial = integrate.quad(lambda k: k * k * smear_filter(k * k, M)
                            / (2 * np.pi**2), 0, 12)[0]
    assert abs(radial / isolated_radial(1.0, M) - 1) < 1e-8
data = prepare(unit_cell, np.diag([1.0, 0.0, 0.0]), iso, 0.05)
drift_plain = image(data, 0.08, 0) - image(data, 0.05, 0)
drift_flat = image(data, 0.08, 1) - image(data, 0.05, 1)
assert abs(drift_plain) > 1e-3 and abs(drift_flat) < 1e-8

# ---- worked example: rough values in the regime of carbon in bcc iron ----
a = 0.287
N0 = 4
L = N0 * a
C_GPa = (230.0, 125.0, 125.0)
stiff = tuple(c * GPA for c in C_GPa)
P = np.diag([9.0, 9.0, 17.0])
cell = L * np.eye(3)
V = L**3
print("lattice parameter a =", a, "nm; cell edge L = %.3f nm" % L)
print("cell volume V = %.4f nm^3; host atoms = %d" % (V, 2 * N0**3))
print("C11, C12, C44 =", *C_GPa, "GPa")
print("Zener ratio = %.3f" % (2 * C_GPa[2] / (C_GPa[0] - C_GPa[1])))
print("P11, P22, P33 =", *np.diag(P), "eV")

widths = L * 0.2 * 2.0 ** (-0.5 * np.arange(6))
data = prepare(cell, P, stiff, widths[-1])
mean_phi = data[3]
assert abs(sphere_average(P, stiff, 32) / mean_phi - 1) < 1e-10
print("sphere average of Phi = %.6f eV nm^3" % mean_phi)
print("mean-strain term <Phi>/(2V) = %.3f meV" % (1e3 * mean_phi / (2 * V)))
print("columns: s/L, s (nm), then energies in meV:")
print("periodic, isolated, difference | difference for M=3")
plain, flat = [], []
for s in widths:
    per, isolated = energies(data, s, 0)
    plain.append(per - isolated)
    flat.append(image(data, s, 3))
    print("%.4f %.4f %11.3f %11.3f %8.4f | %8.4f" % (
        s / L, s, 1e3 * per, 1e3 * isolated, 1e3 * plain[-1], 1e3 * flat[-1]))
E_img = flat[-1]
assert abs(flat[-2] / flat[-1] - 1) < 1e-4
assert abs(plain[-1] - E_img) < abs(plain[-2] - E_img) < abs(plain[-3] - E_img)

# coefficient of s^2: observed in reciprocal space, predicted in real space
slope = [(plain[i] - E_img) / widths[i] ** 2 for i in (-2, -1)]
A_seen = 2 * slope[1] - slope[0]
R = half_images(cell, 5.5 * L)
step = 0.03 * np.linalg.norm(R, axis=1)
laplacian = np.zeros(len(R))
centre = pair_energy(R, P, stiff)
for axis in np.eye(3):
    for j, c in STENCIL:
        value = centre if j == 0 else pair_energy(
            R + j * step[:, None] * axis, P, stiff)
        laplacian += c * value / step**2
A_predicted = laplacian.sum()
print("s^2 coefficient, reciprocal space = %.2f meV/nm^2" % (1e3 * A_seen))
print("s^2 coefficient, real-space sum   = %.2f meV/nm^2" % (1e3 * A_predicted))
# 2 %: the two-width extrapolation leaves terms of order s^4
assert abs(A_seen / A_predicted - 1) < 0.02

# skew cell and non-diagonal dipole: reciprocal formula against image sum
skew = L * np.array([[1.0, 0.0, 0.0], [0.2, 1.1, 0.0], [0.1, 0.3, 1.3]])
P_skew = np.array([[9.0, 1.0, 0.0], [1.0, 10.0, -2.0], [0.0, -2.0, 17.0]])
V_skew = abs(np.linalg.det(skew))
cut = 2.3 * V_skew ** (1 / 3)
R = half_images(skew, 5.5 * cut)
weight = gammaincc(6, np.sum(R * R, axis=1) / cut**2)
mean_skew = sphere_average(P_skew, stiff)
E_real = np.sum(weight * pair_energy(R, P_skew, stiff)) + mean_skew / (2 * V_skew)
E_recip = image_energy(skew, P_skew, stiff)
print("skew cell: reciprocal %.4f meV, real space %.4f meV"
      % (1e3 * E_recip, 1e3 * E_real))
assert abs(E_real - E_recip) < 2e-4 * mean_skew / (2 * V_skew)

# ---- harmonic bcc crystal of central springs, forces on six neighbours ----
K1 = 1.5 * a * stiff[1]
K2 = 0.5 * a * (stiff[0] - stiff[1])
bonds = [(K1, np.array([i, j, 1.0]) / 2) for i in (-1, 1) for j in (-1, 1)]
bonds += [(K2, axis) for axis in np.eye(3)]
sites = [(np.array([0, 0, i / 2]), np.array([0, 0, i * P[2, 2] / a]))
         for i in (-1, 1)]
sites += [(np.array([i / 2, j / 2, 0]), np.array([i, j, 0]) * P[0, 0] / (2 * a))
          for i in (-1, 1) for j in (-1, 1)]
assert np.allclose(sum(np.outer(F, a * x) for x, F in sites), P)


def crystal_energy(N):
    """Relaxation energy in an N x N x N supercell with fixed cell vectors."""
    q1 = 2 * np.pi * np.arange(2 * N) / N
    q = np.stack(np.meshgrid(q1, q1, q1, indexing="ij"), -1).reshape(-1, 3)
    D = np.zeros((len(q), 3, 3))
    for K, b in bonds:
        D += (2 * K * (1 - np.cos(q @ b)))[:, None, None] * np.outer(b, b) / (b @ b)
    force = sum(np.sin(q @ x)[:, None] * F for x, F in sites)
    keep = np.trace(D, axis1=1, axis2=2) > 1e-9 * K1
    u = np.linalg.solve(D[keep], force[keep][:, :, None])[:, :, 0]
    return -0.5 * np.sum(force[keep] * u) / len(q)


sizes = (3, 4, 6, 8, 16, 32)
raw = {N: crystal_energy(N) for N in sizes}
coefficient = E_img * N0**3
corrected = {N: raw[N] - coefficient / N**3 for N in sizes}
fit_sizes = np.array([8.0, 16.0, 32.0])
fit = np.linalg.solve(np.stack([fit_sizes**0, fit_sizes**-3, fit_sizes**-5], 1),
                      np.array([raw[int(N)] for N in fit_sizes]))
print("N^-3 coefficient: continuum %.4f eV, spring crystal %.4f eV"
      % (coefficient, fit[1]))
assert abs(fit[1] / coefficient - 1) < 0.01   # N^-7 terms remain in the fit


def decay_order(E):
    return np.log2(abs((E[8] - E[16]) / (E[16] - E[32])))


print("decay order in N: raw %.3f, corrected %.3f"
      % (decay_order(raw), decay_order(corrected)))
assert abs(decay_order(raw) - 3) < 0.3 and decay_order(corrected) > 4.5
limit = corrected[32] + (corrected[32] - corrected[16]) / 31
print("N, finite-size shift of crystal, continuum E_img (meV):")
for N in (3, 4, 6, 8):
    print("%d %9.3f %9.3f" % (N, 1e3 * (raw[N] - limit), 1e3 * coefficient / N**3))

# ---- release of the mean stress ----
stiffness_matrix = np.full((3, 3), stiff[1]) + (stiff[0] - stiff[1]) * np.eye(3)
cell_strain = np.linalg.solve(stiffness_matrix, np.diag(P)) / V
E_release = -0.5 * np.diag(P) @ cell_strain


def strained_crystal(percent):
    strain = np.diag(percent) / 100
    springs = sum(0.5 * K * a * a * (b @ strain @ b) ** 2 / (b @ b)
                  for K, b in bonds)
    return 2 * N0**3 * springs - sum(F @ strain @ x * a for x, F in sites)


found = optimize.minimize(strained_crystal, np.zeros(3))
assert abs(found.fun / E_release - 1) < 1e-5
print("fixed cell: E_img = %.3f meV = %.4e Hartree" % (
    1e3 * E_img, E_img / constants.physical_constants["Hartree energy in eV"][0]))
print("stress release energy = %.3f meV" % (1e3 * E_release))
print("zero-stress cell: total shift = %.3f meV" % (1e3 * (E_img + E_release)))
print("released cell strain 11, 33 = %.3f, %.3f percent"
      % (100 * cell_strain[0], 100 * cell_strain[2]))

# ---- size of neglected effects for these numbers ----
image_strain = []
for i in range(3):
    change = np.zeros((3, 3))
    change[i, i] = 1.0
    image_strain.append(-(image_energy(cell, P + change, stiff)
                          - image_energy(cell, P - change, stiff)) / 2)
image_strain = np.array(image_strain)
polarization = -0.5 * stiff[0] * a**3 / 2 * np.sum(image_strain**2)
# far_strain is an underestimate: it omits the factor 2 of the radial derivative
# and the equal share of the image; the axial midpoint strain is about -1.8 %.
far_strain = P[2, 2] / (4 * np.pi * stiff[0] * (L / 2) ** 3)
bulk = (stiff[0] + 2 * stiff[1]) / 3
shear = 0.9 * (stiff[0] - stiff[1]) / 2
soft = (bulk + 4 * shear / 3, bulk - 2 * shear / 3, stiff[2])
print("image strain at defect 11, 33 = %.4f, %.4f percent"
      % (100 * image_strain[0], 100 * image_strain[2]))
print("neglected: lattice discreteness, these forces = %.3f meV" % (1e3 * (raw[N0] - limit - E_img)))
print("neglected: polarizability, rough = %.4f meV" % (1e3 * polarization))
print("strain halfway to an image, underestimate = %.3f percent" % (100 * far_strain))
print("neglected: anharmonicity, underestimate (10 x strain) = %.1f percent"
      % (1000 * far_strain))
print("shear modulus C' softer by 10 percent: change = %.3f meV"
      % (1e3 * (image_energy(cell, P, soft) - E_img)))
print("P larger by 5 percent: change = %.3f meV"
      % (1e3 * (image_energy(cell, 1.05 * P, stiff) - E_img)))
print("every check passed")
```

Printed output:

```
lattice parameter a = 0.287 nm; cell edge L = 1.148 nm
cell volume V = 1.5130 nm^3; host atoms = 128
C11, C12, C44 = 230.0 125.0 125.0 GPa
Zener ratio = 2.381
P11, P22, P33 = 9.0 9.0 17.0 eV
sphere average of Phi = 0.103492 eV nm^3
mean-strain term <Phi>/(2V) = 34.202 meV
columns: s/L, s (nm), then energies in meV:
periodic, isolated, difference | difference for M=3
0.2000 0.2296     -63.748     -95.973  32.2251 |  24.5905
0.1414 0.1624    -239.421    -271.452  32.0304 |  30.4218
0.1000 0.1148    -736.704    -767.782  31.0775 |  29.9997
0.0707 0.0812   -2141.064   -2171.615  30.5511 |  29.9869
0.0500 0.0574   -6111.980   -6142.255  30.2748 |  29.9861
0.0354 0.0406  -17342.789  -17372.921  30.1323 |  29.9860
s^2 coefficient, reciprocal space = 89.86 meV/nm^2
s^2 coefficient, real-space sum   = 90.16 meV/nm^2
skew cell: reciprocal 25.3510 meV, real space 25.3507 meV
N^-3 coefficient: continuum 1.9191 eV, spring crystal 1.9184 eV
decay order in N: raw 2.988, corrected 4.866
N, finite-size shift of crystal, continuum E_img (meV):
3    72.219    71.078
4    29.190    29.986
6     8.731     8.885
8     3.709     3.748
fixed cell: E_img = 29.986 meV = 1.1020e-03 Hartree
stress release energy = -66.559 meV
zero-stress cell: total shift = -36.573 meV
released cell strain 11, 33 = -0.012, 0.795 percent
image strain at defect 11, 33 = -0.0211, -0.3305 percent
neglected: lattice discreteness, these forces = -0.796 meV
neglected: polarizability, rough = -0.0934 meV
strain halfway to an image, underestimate = 0.498 percent
neglected: anharmonicity, underestimate (10 x strain) = 5.0 percent
shear modulus C' softer by 10 percent: change = -0.220 meV
P larger by 5 percent: change = 3.074 meV
every check passed
```
